# Zuber's estimate of the pool-boiling heat limit for water on flat surfaces: a program that tests the result

```python
"""
Result under test: Zuber's estimate of the critical heat flux in saturated
pool boiling on a large flat horizontal surface,
    q = 0.131 * h * sqrt(rho_v) * (sigma * g * (rho_l - rho_v))**(1/4),
which is about 110 W/cm2 for water at one atmosphere.
h: latent heat (J/kg); rho_l, rho_v: liquid and vapour density (kg/m3);
sigma: surface tension (N/m); g: gravity (m/s2).
Growth rates are eigenvalues of the linearized interface conditions. The
stability limits found from them are compared with the closed formulas.
All calculations are in SI units; fluid properties are rough typical values.
"""
from collections import namedtuple
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

Fluid = namedtuple("Fluid", "latent rho_l rho_v sigma")
GRAVITY = constants.g
MOLAR_MASS = 0.018015
PREFACTOR = 0.131
JET_FRACTION = np.pi / 16


def growth_rate(k, rho_1, rho_2, sigma, gravity, speed_1=0.0, speed_2=0.0):
    """Largest growth rate of a ripple; fluid 1 lies below fluid 2.

    Unknowns: interface height and potential amplitude in fluid 1. The
    amplitude in fluid 2 follows from the two kinematic conditions.
    """
    slip = speed_1 - speed_2
    mass = np.array([[1, 0], [-1j * rho_2 * slip, rho_1 + rho_2]])
    force = np.array([
        [-1j * k * speed_1, k],
        [-(rho_1 - rho_2) * gravity - sigma * k**2
         - k * speed_2 * rho_2 * slip,
         -1j * k * (speed_1 * rho_1 + speed_2 * rho_2)]])
    return np.linalg.eigvals(np.linalg.solve(mass, force)).real.max()


def boundary(is_unstable, stable_end, unstable_end):
    """Bisect for the border between stable and unstable parameters."""
    assert not is_unstable(stable_end) and is_unstable(unstable_end)
    for _ in range(60):
        middle = 0.5 * (stable_end + unstable_end)
        if is_unstable(middle):
            unstable_end = middle
        else:
            stable_end = middle
    return 0.5 * (stable_end + unstable_end)


GROWTH_FLOOR = 1e-2  # 1/s, above the rounding noise of a double root


def taylor_growth(k, f):
    return growth_rate(k, f.rho_v, f.rho_l, f.sigma, GRAVITY)


def numerical_taylor_lengths(f):
    k_cut = boundary(lambda k: taylor_growth(k, f) > GROWTH_FLOOR,
                     5000.0, 10.0)
    best = minimize_scalar(lambda k: -taylor_growth(k, f),
                           bounds=(0.1 * k_cut, 0.99 * k_cut),
                           method="bounded", options={"xatol": 1e-5})
    return 2 * np.pi / k_cut, 2 * np.pi / best.x


def numerical_jet_speed(f, ripple):
    """Shear threshold of a flat sheet, used here for the round jets.

    The liquid flows back between the jets. Jet curvature and the
    hydrostatic pressure difference along the jet are left out.
    """
    back = f.rho_v * JET_FRACTION / (f.rho_l * (1 - JET_FRACTION))
    k = 2 * np.pi / ripple
    return boundary(
        lambda u: growth_rate(k, f.rho_v, f.rho_l, f.sigma, 0.0,
                              u, -back * u) > GROWTH_FLOOR, 0.0, 100.0)


def numerical_flux(f, spacing, ripple=None):
    ripple = 2 * np.pi * spacing / 4 if ripple is None else ripple
    return JET_FRACTION * f.rho_v * f.latent * numerical_jet_speed(f, ripple)


def flux_scale(f):
    return (f.latent * np.sqrt(f.rho_v)
            * (f.sigma * GRAVITY * (f.rho_l - f.rho_v))**0.25)


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


# Water boiling at 100 C, and at about 60 C under reduced pressure.
water = Fluid(2.26e6, 958.0, 0.60, 0.059)
temp_boil = 373.15
temp_low, pressure_low = 333.15, 20e3
rho_low = pressure_low * MOLAR_MASS / (constants.R * temp_low)
cool_water = Fluid(2.36e6, 983.0, rho_low, 0.066)
rho_ideal = constants.atm * MOLAR_MASS / (constants.R * temp_boil)
assert close(rho_ideal, water.rho_v, 0.03)  # steam is nearly ideal

# Closed formulas against the numerical stability limits, two fluid states.
coef_cut = np.sqrt(2 * np.pi) / 16
coef_fast = coef_cut / 3**0.25
spacing_ratio = (coef_cut / PREFACTOR)**2
for fluid in (water, cool_water):
    cut_formula = 2 * np.pi * np.sqrt(
        fluid.sigma / (GRAVITY * (fluid.rho_l - fluid.rho_v)))
    cut_num, fast_num = numerical_taylor_lengths(fluid)
    assert close(cut_num, cut_formula, 1e-5)
    assert close(fast_num, np.sqrt(3) * cut_formula, 1e-4)
    ripple = np.pi * cut_num / 2
    speed_formula = np.sqrt(2 * np.pi * fluid.sigma / (fluid.rho_v * ripple))
    # The formula drops terms of relative order rho_v/rho_l, below 0.001.
    assert close(numerical_jet_speed(fluid, ripple), speed_formula, 1e-3)
    scale = flux_scale(fluid)
    assert close(numerical_flux(fluid, cut_num) / scale, coef_cut, 1e-3)
    assert close(numerical_flux(fluid, fast_num) / scale, coef_fast, 1e-3)
    assert close(numerical_flux(fluid, spacing_ratio * cut_num),
                 PREFACTOR * scale, 1e-3)
assert coef_fast < PREFACTOR < coef_cut
assert close(np.pi / 24, PREFACTOR, 2e-3)

# Corrugated cylinder of unit radius: area change at constant volume.
phase = np.linspace(0, 2 * np.pi, 256, endpoint=False)


def area_change(wavelength, ripple_height=0.01):
    k = 2 * np.pi / wavelength
    mean_radius = np.sqrt(1 - ripple_height**2 / 2)
    radius = mean_radius + ripple_height * np.cos(phase)
    slope = -k * ripple_height * np.sin(phase)
    return np.mean(radius * np.sqrt(1 + slope**2)) - 1


neutral_ratio = brentq(area_change, 3.0, 12.0) / (2 * np.pi)
assert close(neutral_ratio, 1.0, 1e-3)
assert area_change(5.0) > 0 > area_change(8.0)

# Worked example and the flat-sheet spread over wavelength choices, with the
# jet radius fixed at a quarter of the cell side.
cut, fast = numerical_taylor_lengths(water)
cell = spacing_ratio * cut
flux = PREFACTOR * flux_scale(water)
flux_low_end = numerical_flux(water, fast)
flux_high_end = numerical_flux(water, cut)
flux_other = numerical_flux(water, fast, ripple=fast)
assert 105e4 < flux < 115e4
assert flux_low_end < flux < flux_high_end
jet_speed = flux / (JET_FRACTION * water.rho_v * water.latent)
return_speed = (jet_speed * water.rho_v * JET_FRACTION
                / (water.rho_l * (1 - JET_FRACTION)))
jet_k = 2 * np.pi / (np.pi * cell / 2)
# Without restoring tension even one percent of the jet speed is unstable.
slow = 0.01 * jet_speed
assert growth_rate(jet_k, water.rho_v, water.rho_l, 0.0, 0.0,
                   slow) > GROWTH_FLOOR
assert growth_rate(jet_k, water.rho_v, water.rho_l, water.sigma, 0.0,
                   slow) < GROWTH_FLOOR

lid_side, chip_side = 0.100, 0.020
lid_power = flux * lid_side**2
evaporation = lid_power / water.latent
one_jet_factor = (cell / chip_side)**2
assert chip_side < cell < lid_side / 4

# Sizes of some neglected effects and the temperature of use.
plane_speed = np.sqrt(2 * np.pi * water.sigma
                      / (water.rho_v * np.pi * cell / 2))
return_effect = numerical_jet_speed(water, np.pi * cell / 2) / plane_speed - 1
viscosity = 2.8e-4
fast_k = 2 * np.pi / fast
fast_growth = taylor_growth(fast_k, water)
viscous_ratio = 2 * viscosity / water.rho_l * fast_k**2 / fast_growth
heat_ratio = 1.33
sound = np.sqrt(heat_ratio * constants.R * temp_boil / MOLAR_MASS)
mach = jet_speed / sound
assert max(abs(return_effect), viscous_ratio, mach**2) < 0.01
superheat, silicon_thickness, silicon_conductivity = 25.0, 0.7e-3, 100.0
silicon_drop = flux * silicon_thickness / silicon_conductivity
device_celsius = (temp_boil - constants.zero_Celsius
                  + superheat + silicon_drop)
flux_cool = PREFACTOR * flux_scale(cool_water)
assert flux_cool < 0.6 * flux


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("Rough inputs for water at one atmosphere")
show("latent heat", water.latent / 1e6, "MJ/kg")
show("liquid density", water.rho_l, "kg/m3")
show("vapour density", water.rho_v, "kg/m3")
show("ideal-gas vapour density", rho_ideal, "kg/m3", 3)
show("surface tension", water.sigma, "N/m")
show("gravity", GRAVITY, "m/s2")
print("Stability and prefactors")
show("sigma*g*(rho_l-rho_v)",
     water.sigma * GRAVITY * (water.rho_l - water.rho_v), "SI units")
show("its fourth root",
     (water.sigma * GRAVITY * (water.rho_l - water.rho_v))**0.25, "SI units")
show("square root of vapour density", np.sqrt(water.rho_v), "SI units")
show("flux scale without prefactor", flux_scale(water) / 1e4, "W/cm2")
show("cutoff wavelength", cut * 1e3, "mm")
show("fastest wavelength", fast * 1e3, "mm")
show("growth time there, deep inviscid layers", 1e3 / fast_growth, "ms", 3)
show("prefactor, cells at cutoff wavelength", coef_cut)
show("prefactor, cells at fastest wavelength", coef_fast)
show("pi/24", np.pi / 24)
show("cell side / cutoff wavelength for 0.131", spacing_ratio)
show("neutral wavelength / cylinder circumference", neutral_ratio, "", 5)
print("Critical heat flux")
show("Zuber estimate, prefactor 0.131", flux / 1e4, "W/cm2")
show("flat-sheet flux, cells at fastest wavelength", flux_low_end / 1e4, "W/cm2")
show("flat-sheet flux, cells at cutoff wavelength", flux_high_end / 1e4, "W/cm2")
show("flat-sheet flux, cell and jet ripple both fastest", flux_other / 1e4, "W/cm2")
show("cell side", cell * 1e3, "mm", 3)
show("jet diameter", cell / 2 * 1e3, "mm", 3)
show("jet speed", jet_speed, "m/s", 3)
show("liquid return speed", return_speed * 1e3, "mm/s", 2)
print("Lid and chip")
show("lid side", lid_side * 1e3, "mm")
show("lid side / cell side", lid_side / cell, "", 3)
show("lid power limit", lid_power / 1e3, "kW", 3)
show("evaporation rate", evaporation * 1e3, "g/s", 3)
show("chip side", chip_side * 1e3, "mm")
show("flux factor if one full jet sat on chip", one_jet_factor, "", 3)
print("Some neglected effects and temperature of use")
show("threshold shift, finite density and return flow",
     100 * return_effect, "%", 2)
show("liquid viscosity (rough)", viscosity * 1e3, "mPa s")
show("viscous damping / growth rate", viscous_ratio, "", 2)
show("jet Mach number (ideal-gas steam)", mach, "", 2)
show("wall superheat (rough)", superheat, "K")
show("silicon thickness", silicon_thickness * 1e3, "mm")
show("silicon conductivity (rough)", silicon_conductivity, "W/(m K)")
show("temperature drop in silicon", silicon_drop, "K", 2)
show("device temperature at the limit", device_celsius, "C", 3)
print(f"60 C water (rough): {pressure_low / 1e3:.0f} kPa, "
      f"{cool_water.latent / 1e6:.2f} MJ/kg, {cool_water.rho_l:.0f} kg/m3, "
      f"{cool_water.sigma:.3f} N/m")
show("60 C vapour density, ideal gas", rho_low, "kg/m3", 3)
show("Zuber estimate near 60 C", flux_cool / 1e4, "W/cm2", 3)
print("finished without a failed check")
```

Running it gives:

```
Rough inputs for water at one atmosphere
latent heat: 2.26 MJ/kg
liquid density: 958 kg/m3
vapour density: 0.6 kg/m3
ideal-gas vapour density: 0.588 kg/m3
surface tension: 0.059 N/m
gravity: 9.807 m/s2
Stability and prefactors
sigma*g*(rho_l-rho_v): 553.9 SI units
its fourth root: 4.851 SI units
square root of vapour density: 0.7746 SI units
flux scale without prefactor: 849.3 W/cm2
cutoff wavelength: 15.75 mm
fastest wavelength: 27.28 mm
growth time there, deep inviscid layers: 25.8 ms
prefactor, cells at cutoff wavelength: 0.1567
prefactor, cells at fastest wavelength: 0.119
pi/24: 0.1309
cell side / cutoff wavelength for 0.131: 1.43
neutral wavelength / cylinder circumference: 0.99997
Critical heat flux
Zuber estimate, prefactor 0.131: 111.3 W/cm2
flat-sheet flux, cells at fastest wavelength: 101.1 W/cm2
flat-sheet flux, cells at cutoff wavelength: 133.1 W/cm2
flat-sheet flux, cell and jet ripple both fastest: 126.7 W/cm2
cell side: 22.5 mm
jet diameter: 11.3 mm
jet speed: 4.18 m/s
liquid return speed: 0.64 mm/s
Lid and chip
lid side: 100 mm
lid side / cell side: 4.44
lid power limit: 11.1 kW
evaporation rate: 4.92 g/s
chip side: 20 mm
flux factor if one full jet sat on chip: 1.27
Some neglected effects and temperature of use
threshold shift, finite density and return flow: 0.016 %
liquid viscosity (rough): 0.28 mPa s
viscous damping / growth rate: 0.0008
jet Mach number (ideal-gas steam): 0.0087
wall superheat (rough): 25 K
silicon thickness: 0.7 mm
silicon conductivity (rough): 100 W/(m K)
temperature drop in silicon: 7.8 K
device temperature at the limit: 133 C
60 C water (rough): 20 kPa, 2.36 MJ/kg, 983 kg/m3, 0.066 N/m
60 C vapour density, ideal gas: 0.13 kg/m3
Zuber estimate near 60 C: 56 W/cm2
finished without a failed check
```
